# Why Charging SrAl2O4:Eu,Dy Makes Eu3+ Rather Than Eu+: a program that tests the result

```python
"""
Result under test: excited Eu2+ in a wide-gap oxide releases an electron
(leaving Eu3+) far more cheaply than a hole (leaving Eu+).
  W_e = E_C - e32 - E_x          electron release energy
  W_h = e21 - E_V - E_x          hole release energy
  W_h - W_e = e32 + e21 - E_C - E_V
E_V, E_C: band edges; e32, e21: Eu(3+/2+) and Eu(2+/+) charge-transition
levels; E_x: relaxed 4f-5d excitation energy; B = E_C - e21: binding of the
extra electron in Eu+, with B = 0 if it is unbound.
Energies are in eV, except that the Slater-integral, point-charge and
two-well parts work in hartree atomic units. Material inputs are rough,
round model values; orbital exponents and band couplings are illustrative.
"""
from functools import lru_cache
from itertools import combinations
from math import factorial, pi, sqrt, exp, log
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from sympy.physics.wigner import gaunt, wigner_3j

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KB = const.k / const.e
HC = const.h * const.c / const.e * 1e9

# Rough model inputs
E_V, E_C = 0.0, 7.0
charge_transfer, E_x = 4.0, 2.6
dy_offset_2plus = 2.1       # Dy(3+/2+) above Eu(3+/2+)
eu_second_gap = 7.0         # Eu(3+/2+) above Eu(4+/3+)
dy_offset_3plus = 1.2       # Dy(4+/3+) above Eu(4+/3+)
temperature, attempt, radiative = 300.0, 1e12, 1e6

e32 = E_V + charge_transfer
W_e = E_C - e32 - E_x
W_h_unbound = E_C - E_V - E_x
W_h_repulsion = e32 - E_V
W_h_stability = e32 - E_V - E_x

# Dopant d orbital at the end of a conduction chain.
hop, coupling, sites = 1.0, 0.7, 600


def chain_energies(d_level):
    diagonal = np.full(sites + 1, E_C + 2 * hop)
    diagonal[0] = d_level
    off = np.full(sites, -hop)
    off[0] = -coupling
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 1))


def analytic_binding(d_level):
    """Binding below E_C from the end Green function of an infinite chain."""
    def mismatch(x):
        return (E_C + 2 * hop - hop * (x + 1 / x)
                - d_level + coupling**2 * x / hop)
    if mismatch(1.0) <= 0:
        return 0.0
    x = brentq(mismatch, 1e-8, 1.0)
    return hop * (x + 1 / x - 2)


a = 2 + W_e / hop
decay = (a - sqrt(a * a - 4)) / 2
d_bare = E_C - W_e + coupling**2 * decay / hop
critical_repulsion = W_e + coupling**2 * (1 - decay) / hop
valence_top = eigh_tridiagonal(
    np.full(sites, E_V - 2 * hop), np.full(sites - 1, -hop),
    eigvals_only=True, select="i", select_range=(sites - 1, sites - 1))[0]


def release_from_total_energies(eu_level, repulsion):
    """Compare total energies with the hole on Eu or in the valence band."""
    hole_on_eu = -eu_level + chain_energies(d_bare)
    hole_in_band = -valence_top + chain_energies(d_bare + repulsion)[0]
    return hole_on_eu[1] - hole_on_eu[0], hole_in_band - hole_on_eu[0]


scan = {}
for eu_level in (e32, 0.2):
    for repulsion in (-2.5, 0.05, 0.2, 1.0, 3.0):
        we_num, wh_num = release_from_total_energies(eu_level, repulsion)
        binding = analytic_binding(d_bare + repulsion)
        e21 = E_C - binding
        excitation = E_C - W_e - eu_level
        assert abs(we_num - W_e) < 1e-3
        assert abs(wh_num - (e21 - E_V - excitation)) < 1e-3
        assert abs(wh_num - we_num - (eu_level + e21 - E_C - E_V)) < 1e-3
        if repulsion > 0:
            assert eu_level - E_V - 1e-3 < wh_num
            assert wh_num < E_C - E_V - excitation + 1e-3
        scan[eu_level, repulsion] = (binding, we_num, wh_num)
# A low Eu level with a bound Eu+ state must reverse the order.
assert scan[0.2, 0.05][2] < scan[0.2, 0.05][1]
assert scan[e32, 0.05][2] > scan[e32, 0.05][1]
assert chain_energies(d_bare + critical_repulsion - 0.1)[0] < E_C - 1e-3
assert chain_energies(d_bare + critical_repulsion + 0.1)[0] > E_C

# Slater integrals for illustrative 4f and 5d radial functions.
r = np.arange(1, 6001) * 0.005


def radial(n, zeta, grid):
    norm = (2 * zeta)**(n + 0.5) / sqrt(factorial(2 * n))
    return norm * grid**n * np.exp(-zeta * grid)


zeta_f, zeta_d = 5.0, 2.2
orbital = {3: radial(4, zeta_f, r), 2: radial(5, zeta_d, r)}


def slater_integral(k, density1, density2):
    inner = cumulative_trapezoid(density2 * r**k, r, initial=0)
    outer = cumulative_trapezoid(density2 / r**(k + 1), r, initial=0)
    potential = inner / r**(k + 1) + r**k * (outer[-1] - outer)
    return trapezoid(density1 * potential, r)


hydrogen_1s = radial(1, 1.0, r)
assert abs(slater_integral(0, hydrogen_1s**2, hydrogen_1s**2) - 5/8) < 1e-4


@lru_cache(None)
def R(k, la, lc, lb, ld):
    return slater_integral(k, orbital[la] * orbital[lc],
                           orbital[lb] * orbital[ld])


@lru_cache(None)
def angular(k, l, m, lp, mp):
    if abs(m - mp) > k:
        return 0.0
    return (sqrt(4 * pi / (2 * k + 1)) * (-1)**abs(m)
            * float(gaunt(l, k, lp, -m, m - mp, mp)))


orbs = [(3, m) for m in range(-3, 4)] + [(2, m) for m in range(-2, 3)]


@lru_cache(None)
def coulomb(i, j, k, l):
    (li, mi), (lj, mj), (lk, mk), (ll, ml) = [orbs[q] for q in (i, j, k, l)]
    if mi + mj != mk + ml:
        return 0.0
    total = 0.0
    for rank in range(7):
        factor = angular(rank, li, mi, lk, mk) * angular(rank, ll, ml, lj, mj)
        if factor:
            total += factor * R(rank, li, lk, lj, ll)
    return total


def configuration_energies(number_f, number_d):
    """Diagonalize Coulomb repulsion for parallel spins in one configuration."""
    basis = [f + d for f in combinations(range(7), number_f)
             for d in combinations(range(7, 12), number_d)]
    index = {state: n for n, state in enumerate(basis)}
    matrix = np.zeros((len(basis), len(basis)))
    for state, column in index.items():
        for pk, pl in combinations(range(len(state)), 2):
            k, l = state[pk], state[pl]
            rest = tuple(q for q in state if q not in (k, l))
            for i, j in combinations(range(12), 2):
                if i in rest or j in rest:
                    continue
                row = index.get(tuple(sorted(rest + (i, j))))
                if row is None:
                    continue
                swaps = (pk + pl - 1 + sum(q < i for q in rest)
                         + sum(q < j for q in rest))
                matrix[row, column] += (-1)**swaps * (
                    coulomb(i, j, k, l) - coulomb(i, j, l, k))
    assert np.allclose(matrix, matrix.T, atol=1e-5)
    return np.linalg.eigvalsh((matrix + matrix.T) / 2)


f6 = configuration_energies(6, 0)
f7 = configuration_energies(7, 0)
f6d = configuration_energies(6, 1)
f7d = configuration_energies(7, 1)
F0_fd = R(0, 3, 3, 2, 2)
exchange_fd = sum(float(wigner_3j(3, k, 2, 0, 0, 0))**2
                  * R(k, 3, 2, 2, 3) for k in (1, 3, 5))
pair_fd = F0_fd - exchange_fd
added_repulsion = (f7d[0] - f7[0]) - (f6d[0] - f6[0])
assert abs(f7d.mean() - f7[0] - 7 * pair_fd) < 1e-4
assert abs(f6d.mean() - f6.mean() - 6 * pair_fd) < 1e-4
assert added_repulsion > pair_fd > 0

# Shift by a point charge, averaged over all directions of that charge.
coarse_r = np.arange(1, 3001) * 0.01
mu, weight = np.polynomial.legendre.leggauss(200)
shell_radius = 2.6 / BOHR
mean_potential = (weight / np.sqrt(
    coarse_r[:, None]**2 + shell_radius**2
    - 2 * coarse_r[:, None] * shell_radius * mu)).sum(axis=1) / 2


def shell_shift(n, zeta):
    return trapezoid(radial(n, zeta, coarse_r)**2 * mean_potential, coarse_r)


shift_f = shell_shift(4, zeta_f)
shift_f_compact = shell_shift(4, 5.5)
shift_d = shell_shift(5, zeta_d)
assert abs(shift_f - 1 / shell_radius) < 1e-6
assert abs(shift_f_compact - shift_f) < 1e-6
assert abs(shift_d - 1 / shell_radius) > 100 * abs(shift_f - 1 / shell_radius)


# Competition of light emission, electron release and hole release.
def rate(barrier, temp=temperature):
    return attempt * exp(-barrier / (KB * temp))


def ionized_fraction(electron_rate, hole_rate):
    return electron_rate / (radiative + electron_rate + hole_rate)


for hole_barrier in (W_h_repulsion, 0.45):
    ke, kh = rate(W_e), rate(hole_barrier)
    total = radiative + ke + kh
    generator = np.zeros((4, 4))
    generator[:, 0] = [-total, radiative, ke, kh]
    final = expm(generator * 60 / total) @ np.array([1.0, 0, 0, 0])
    assert abs(final[2] - ionized_fraction(ke, kh)) < 1e-9

k_e, k_h = rate(W_e), rate(W_h_repulsion)
dy_trap = E_C - (e32 + dy_offset_2plus)
dy_hole_level = e32 - eu_second_gap + dy_offset_3plus
trap_lifetime = 1 / rate(dy_trap)

# Tunnelling exponent, checked by level splitting of two narrow wells.
mass = 0.5
kappa = sqrt(2 * mass * W_e / HARTREE)


def well_splitting(distance):
    step, points = 0.5, 801
    diagonal = np.full(points, 1 / (mass * step**2))
    half = int(round(distance / (2 * step)))
    for position in (points // 2 - half, points // 2 + half):
        diagonal[position] -= kappa / (mass * step)
    levels = eigh_tridiagonal(
        diagonal, np.full(points - 1, -1 / (2 * mass * step**2)),
        eigvals_only=True, select="i", select_range=(0, 1))
    return levels[1] - levels[0]


splitting_ratio = (well_splitting(80) / well_splitting(60))**2
assert abs(splitting_ratio / exp(-2 * kappa * 20) - 1) < 0.05
pair_distance = 10.0
tunnel_factor = exp(-2 * kappa * pair_distance / BOHR)
tunnel_range = log(attempt / radiative) / (2 * kappa) * BOHR

# Sizes of effects omitted from the simple level scheme.
level_error, hole_polaron = 0.5, 0.5
dielectric, gap_slope, heating = 9.0, 5e-4, 100.0
coulomb_pair = HARTREE * BOHR / (dielectric * pair_distance)
gap_drift = gap_slope * heating
margin_repulsion = W_h_repulsion - W_e
margin_stability = W_h_stability - W_e
loss = 2 * level_error + hole_polaron + gap_drift
assert margin_repulsion - loss > 0

print(f"Input gap: {E_C - E_V:.1f} eV; Eu3+ charge transfer: {charge_transfer:.1f} eV")
print(f"Input relaxed 4f-5d excitation: {E_x:.1f} eV")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input attempt rate: {attempt:.1e} 1/s; radiative: {radiative:.1e} 1/s")
print(f"Eu(3+/2+) level above valence edge: {e32:.2f} eV")
print(f"Excited 5d level above valence edge: {e32 + E_x:.2f} eV")
print(f"Electron release energy: {W_e:.2f} eV")
print(f"Hole release, Eu+ unbound: {W_h_unbound:.2f} eV")
print(f"Hole release floor from f-d repulsion: {W_h_repulsion:.2f} eV")
print(f"Hole release floor from Eu2+ stability: {W_h_stability:.2f} eV")
print(f"Photon threshold, electron: {E_x + W_e:.2f} eV = {HC/(E_x + W_e):.0f} nm")
print(f"Photon threshold, hole (repulsion floor): {E_x + W_h_repulsion:.2f} eV"
      f" = {HC/(E_x + W_h_repulsion):.0f} nm")
print(f"Photon energy at 450 nm: {HC/450:.3f} eV")
print(f"Band model hopping: {hop:.1f} eV; d coupling: {coupling:.1f} eV")
for repulsion in (0.2, 1.0):
    b, we_num, wh_num = scan[e32, repulsion]
    print(f"Band model repulsion {repulsion:.1f} eV: B={b:.3f}, W_h={wh_num:.3f} eV")
print(f"Repulsion that unbinds Eu+ in band model: {critical_repulsion:.3f} eV")
b, we_num, wh_num = scan[0.2, 0.05]
print(f"Reversed case, Eu level 0.2 eV, repulsion 0.05 eV: B={b:.3f} eV")
print(f"Reversed case: W_e={we_num:.3f}, W_h={wh_num:.3f} eV")
print(f"Orbital exponents: 4f {zeta_f:.1f}, 5d {zeta_d:.1f} 1/bohr")
print(f"Unscreened F0(4f,5d): {F0_fd*HARTREE:.2f} eV")
print(f"Average parallel-spin f-d exchange: {exchange_fd*HARTREE:.3f} eV")
print(f"Average f-d repulsion less exchange: {pair_fd*HARTREE:.2f} eV")
print(f"Added repulsion from diagonalization: {added_repulsion*HARTREE:.2f} eV")
print(f"F0 reduction factor at break-even: {F0_fd/exchange_fd:.1f}")
print(f"Unscreened F0(4f,4f): {R(0, 3, 3, 3, 3)*HARTREE:.2f} eV")
print(f"4f shift per unit charge at 2.6 angstrom: {shift_f*HARTREE:.3f} eV")
print(f"4f shift change, exponent 5.0 to 5.5: {abs(shift_f-shift_f_compact)*HARTREE:.1e} eV")
print(f"5d departure from common shift: {abs(shift_d-1/shell_radius)*HARTREE:.1e} eV")
print(f"Input Dy2+ offset from Eu2+: {dy_offset_2plus:.1f} eV")
print(f"Dy electron trap depth: {dy_trap:.2f} eV")
print(f"Dy trap lifetime without retrapping: {trap_lifetime:.2e} s")
print(f"Input Eu second gap: {eu_second_gap:.1f} eV; Dy3+ offset: {dy_offset_3plus:.1f} eV")
print(f"Dy(4+/3+) level from valence edge: {dy_hole_level:.2f} eV")
print(f"Electron release rate: {k_e:.2e} 1/s")
print(f"Hole release rate, repulsion floor: {k_h:.1e} 1/s")
print(f"Hole release rate, stability floor: {rate(W_h_stability):.1e} 1/s")
print(f"Ionized fraction per excitation: {ionized_fraction(k_e, k_h):.3f}")
for temp in (250.0, 350.0):
    fraction = ionized_fraction(rate(W_e, temp), rate(W_h_repulsion, temp))
    print(f"Ionized fraction at {temp:.0f} K: {fraction:.3f}")
print(f"Assumed Eu level error: {level_error:.1f} eV; hole polaron: {hole_polaron:.1f} eV")
print(f"Assumed permittivity: {dielectric:.0f}; pair distance: {pair_distance:.0f} angstrom")
print(f"Coulomb attraction of that pair: {coulomb_pair:.2f} eV")
print(f"Gap drift for {heating:.0f} K heating: {gap_drift:.2f} eV")
print(f"W_h-W_e, repulsion floor: {margin_repulsion:.2f} eV")
print(f"Same after level-error, polaron and gap-drift corrections: {margin_repulsion-loss:.2f} eV")
print(f"W_h-W_e, stability floor: {margin_stability:.2f} eV")
print(f"Same after level-error, polaron and gap-drift corrections: {margin_stability-loss:.2f} eV")
print(f"Tunnelling mass: {mass:.1f} electron masses")
print(f"Tunnelling factor at {pair_distance:.0f} angstrom: {tunnel_factor:.2e}")
print(f"Flat-barrier tunnelling range against emission: {tunnel_range:.0f} angstrom")
print("finished without a failed check")
```

It prints:

```
Input gap: 7.0 eV; Eu3+ charge transfer: 4.0 eV
Input relaxed 4f-5d excitation: 2.6 eV
Input temperature: 300 K
Input attempt rate: 1.0e+12 1/s; radiative: 1.0e+06 1/s
Eu(3+/2+) level above valence edge: 4.00 eV
Excited 5d level above valence edge: 6.60 eV
Electron release energy: 0.40 eV
Hole release, Eu+ unbound: 4.40 eV
Hole release floor from f-d repulsion: 4.00 eV
Hole release floor from Eu2+ stability: 1.40 eV
Photon threshold, electron: 3.00 eV = 413 nm
Photon threshold, hole (repulsion floor): 6.60 eV = 188 nm
Photon energy at 450 nm: 2.755 eV
Band model hopping: 1.0 eV; d coupling: 0.7 eV
Band model repulsion 0.2 eV: B=0.239, W_h=4.161 eV
Band model repulsion 1.0 eV: B=0.000, W_h=4.400 eV
Repulsion that unbinds Eu+ in band model: 0.627 eV
Reversed case, Eu level 0.2 eV, repulsion 0.05 eV: B=0.359 eV
Reversed case: W_e=0.400, W_h=0.241 eV
Orbital exponents: 4f 5.0, 5d 2.2 1/bohr
Unscreened F0(4f,5d): 11.93 eV
Average parallel-spin f-d exchange: 0.130 eV
Average f-d repulsion less exchange: 11.80 eV
Added repulsion from diagonalization: 12.12 eV
F0 reduction factor at break-even: 91.9
Unscreened F0(4f,4f): 27.33 eV
4f shift per unit charge at 2.6 angstrom: 5.538 eV
4f shift change, exponent 5.0 to 5.5: 2.2e-14 eV
5d departure from common shift: 1.7e-03 eV
Input Dy2+ offset from Eu2+: 2.1 eV
Dy electron trap depth: 0.90 eV
Dy trap lifetime without retrapping: 1.32e+03 s
Input Eu second gap: 7.0 eV; Dy3+ offset: 1.2 eV
Dy(4+/3+) level from valence edge: -1.80 eV
Electron release rate: 1.91e+05 1/s
Hole release rate, repulsion floor: 6.4e-56 1/s
Hole release rate, stability floor: 3.0e-12 1/s
Ionized fraction per excitation: 0.160
Ionized fraction at 250 K: 0.009
Ionized fraction at 350 K: 0.635
Assumed Eu level error: 0.5 eV; hole polaron: 0.5 eV
Assumed permittivity: 9; pair distance: 10 angstrom
Coulomb attraction of that pair: 0.16 eV
Gap drift for 100 K heating: 0.05 eV
W_h-W_e, repulsion floor: 3.60 eV
Same after level-error, polaron and gap-drift corrections: 2.05 eV
W_h-W_e, stability floor: 1.00 eV
Same after level-error, polaron and gap-drift corrections: -0.55 eV
Tunnelling mass: 0.5 electron masses
Tunnelling factor at 10 angstrom: 1.02e-02
Flat-barrier tunnelling range against emission: 30 angstrom
finished without a failed check
```
